\paragraph{The statement under comment.}
A uniform static field $F$ acts on a crystal with an indirect gap $E_g$. A photon of energy $E$ creates an electron in valley $v$ and a hole, while a phonon of energy $\hbar\omega_{\rm ph}$ is emitted (upper sign) or absorbed (lower sign). The threshold is $E_0=E_g\pm\hbar\omega_{\rm ph}$. Without the field each branch contributes a term proportional to $(E-E_0)^2$ for $E>E_0$ and nothing below. With the field this factor becomes
\begin{equation}
(\hbar\Omega)^2L(x),\qquad L(x)=\mathrm{Ai}(x)+x\,\mathrm{Ai}'(x)+x^2\,\mathrm{Ai}_1(x),
\label{result}
\end{equation}
\begin{equation}
x=\frac{E_0-E}{\hbar\Omega},\qquad
(\hbar\Omega)^3=\frac{e^2F^2\hbar^2}{8\mu_F},\qquad
\mathrm{Ai}_1(x)=\int_x^\infty \mathrm{Ai}(s)\,ds .
\label{defs}
\end{equation}
Here $e>0$ is the elementary charge and $\mu_F$ is the reduced mass along the field, defined below for tilted valleys too.

\paragraph{Premises.}
(i) Both bands are parabolic near their extrema, with symmetric positive mass tensors $\mathsf m_e$ and $\mathsf m_h$. (ii) The valence band is full and the conduction band empty. (iii) The Coulomb attraction of the pair and lifetime broadening are left out. (iv) The phonon energy of a branch is constant over the wavevectors that take part. (v) The two-step amplitude, photon and phonon together, is a constant $g$ for each branch and valley, independent of the pair's momenta and of $F$. (vi) The factor that converts a transition rate into an absorption coefficient at given $E$ does not depend on $F$.

\paragraph{Why the pair is counted at zero separation.}
Let $\mathbf q$ be the phonon wavevector measured from the one that joins the two extrema. By premise (v) the amplitude for a final pair envelope $\Psi_f(\mathbf r_e,\mathbf r_h)$ in a volume $V$ is
\begin{equation}
\frac{g}{\sqrt V}\int d^3r\;e^{\mp i\mathbf q\cdot\mathbf r}\,\Psi_f^*(\mathbf r,\mathbf r),
\end{equation}
because an amplitude that is constant in both momenta is local in both coordinates. Different $\mathbf q$ leave different phonon states behind, so their probabilities add. Parseval's theorem gives
\begin{equation}
\sum_{\mathbf q}\left|\frac{g}{\sqrt V}\int d^3r\;e^{\mp i\mathbf q\cdot\mathbf r}\Psi_f^*(\mathbf r,\mathbf r)\right|^2
=|g|^2\int d^3r\,|\Psi_f(\mathbf r,\mathbf r)|^2 .
\label{parseval}
\end{equation}
The phonon sum thus removes the selection rule on the total momentum of the pair. At a direct edge, where no phonon takes part, that rule remains.

\paragraph{Separating the motion when the masses are tensors.}
The pair Hamiltonian, with energies counted from the gap, is
\begin{equation}
H=\frac12\,\mathbf p_e\cdot\mathsf m_e^{-1}\mathbf p_e+\frac12\,\mathbf p_h\cdot\mathsf m_h^{-1}\mathbf p_h+e\mathbf F\cdot(\mathbf r_e-\mathbf r_h).
\end{equation}
Put $\mathsf M=\mathsf m_e+\mathsf m_h$, $\mathbf r=\mathbf r_e-\mathbf r_h$, $\mathbf R=\mathsf M^{-1}(\mathsf m_e\mathbf r_e+\mathsf m_h\mathbf r_h)$ and
\begin{equation}
\mathbf p_e=\mathsf m_e\mathsf M^{-1}\mathbf P+\mathbf p,\qquad
\mathbf p_h=\mathsf m_h\mathsf M^{-1}\mathbf P-\mathbf p .
\end{equation}
Then $\mathbf p_e\cdot\mathbf r_e+\mathbf p_h\cdot\mathbf r_h=\mathbf P\cdot\mathbf R+\mathbf p\cdot\mathbf r$, so the new pairs are canonical. In the kinetic energy the cross terms $\pm\mathbf P\cdot\mathsf M^{-1}\mathbf p$ cancel, and
\begin{equation}
H=\frac12\,\mathbf P\cdot\mathsf M^{-1}\mathbf P+\frac12\,\mathbf p\cdot\mathsf m_r^{-1}\mathbf p+e\mathbf F\cdot\mathbf r,\qquad
\mathsf m_r^{-1}=\mathsf m_e^{-1}+\mathsf m_h^{-1}.
\label{separated}
\end{equation}
The field acts on the relative motion alone. The final states are $\Psi_f=V^{-1/2}e^{i\mathbf K\cdot\mathbf R}\varphi_n(\mathbf r)$ with $\mathbf P=\hbar\mathbf K$. At $\mathbf r_e=\mathbf r_h$ the integral in (\ref{parseval}) equals $|\varphi_n(0)|^2$. Fermi's golden rule then gives the rate per volume
\begin{equation}
W=\frac{2\pi}{\hbar}|g|^2\,\nu_\pm\,S_F(E-E_0),\qquad \nu_+=n_{\rm ph}+1,\quad \nu_-=n_{\rm ph},
\end{equation}
\begin{equation}
S_F(\varepsilon)=\int\!\frac{d^3K}{(2\pi)^3}\sum_n|\varphi_n(0)|^2\,
\delta\!\left(\varepsilon-\frac{\hbar^2}{2}\mathbf K\cdot\mathsf M^{-1}\mathbf K-\varepsilon_n\right),
\label{SF}
\end{equation}
where $n_{\rm ph}$ is the phonon occupation and $\varepsilon_n$ the energy of relative motion.

\paragraph{The square law at zero field.}
For $F=0$ the relative states are plane waves. A free motion with mass tensor $\mathsf m$ has the density $(4\pi^2)^{-1}(2m_d/\hbar^2)^{3/2}\sqrt\varepsilon$ per volume, where $m_d^3=\det\mathsf m$. Equation (\ref{SF}) convolves two such densities, and
\begin{equation}
\int_0^\varepsilon\sqrt{\varepsilon'}\sqrt{\varepsilon-\varepsilon'}\,d\varepsilon'=\frac{\pi}{8}\,\varepsilon^2 .
\end{equation}
Since $\mathsf m_r^{-1}=\mathsf m_e^{-1}\mathsf M\,\mathsf m_h^{-1}$, we have $\det\mathsf M\,\det\mathsf m_r=\det\mathsf m_e\,\det\mathsf m_h$. Hence
\begin{equation}
S_0(\varepsilon)=C\varepsilon^2\quad(\varepsilon>0),\qquad
C=\frac{\sqrt{\det\mathsf m_e\,\det\mathsf m_h}}{16\pi^3\hbar^6}.
\label{S0}
\end{equation}
Determinants do not change under rotation, so equivalent valleys share the same $C$ whatever their orientation.

\paragraph{Where the cubic phase and the factor 8 come from.}
Define $A_F(t)=\int d\varepsilon\,S_F(\varepsilon)e^{-i\varepsilon t/\hbar}$. By (\ref{SF}) it is the product of a free factor for $\mathbf K$ and the return amplitude $G_F(t)=\langle\mathbf r=0|e^{-iH_rt/\hbar}|\mathbf r=0\rangle$, where $H_r$ is the relative part of (\ref{separated}). A plane wave of momentum $\mathbf p$ evolves under $H_r$ into one of momentum $\mathbf p-e\mathbf Ft$: the time derivative of its exponent supplies the term $e\mathbf F\cdot\mathbf r$, and the kinetic energy supplies a phase. Therefore
\begin{equation}
G_F(t)=\int\!\frac{d^3p}{(2\pi\hbar)^3}\exp\!\left[-\frac{i}{\hbar}\int_0^t\!ds\,
\frac12(\mathbf p-e\mathbf Fs)\cdot\mathsf m_r^{-1}(\mathbf p-e\mathbf Fs)\right].
\end{equation}
Shift the integration variable to the momentum at half time, $\mathbf p=\mathbf p'+e\mathbf Ft/2$. The term linear in $t/2-s$ integrates to zero, and $\int_0^t(t/2-s)^2ds=t^3/12$. What remains is
\begin{equation}
G_F(t)=G_0(t)\,\exp\!\left[-\frac{i\,e^2F^2t^3}{24\,\mu_F\hbar}\right]
=G_0(t)\,e^{-i(\Omega t)^3/3},\qquad
\frac1{\mu_F}=\hat{\mathbf n}\cdot\mathsf m_r^{-1}\hat{\mathbf n},
\label{phase}
\end{equation}
with $\hat{\mathbf n}=\mathbf F/F$. This fixes both the 8 in (\ref{defs}) and the meaning of the mass along the field: inverse masses are projected on the field direction, and the projection is inverted afterwards.

\paragraph{From the phase to an Airy kernel.}
Invert the transform along $t=\tau-i\eta$ with real $\tau$ and fixed $\eta>0$. On this line $|e^{-i(\Omega t)^3/3}|$ falls off as a Gaussian in $\tau$, and $A_0(t)=\int_0^\infty d\varepsilon' S_0(\varepsilon')e^{-i\varepsilon't/\hbar}$ converges absolutely, so the two integrals may be exchanged. With the integral representation
\begin{equation}
\mathrm{Ai}(z)=\frac1{2\pi}\int e^{i(w^3/3+zw)}dw,
\end{equation}
taken along a line just above the real axis, and with $w=-\Omega t$,
\begin{equation}
S_F(\varepsilon)=\int_0^\infty d\varepsilon'\,S_0(\varepsilon')\,\frac1{\hbar\Omega}\,
\mathrm{Ai}\!\left(\frac{\varepsilon'-\varepsilon}{\hbar\Omega}\right).
\label{conv}
\end{equation}

\paragraph{The integral, done by parts.}
Insert (\ref{S0}), set $\varepsilon=E-E_0=-x\hbar\Omega$ and $s=x+\varepsilon'/\hbar\Omega$:
\begin{equation}
S_F=C(\hbar\Omega)^2\int_x^\infty(s-x)^2\,\mathrm{Ai}(s)\,ds .
\label{moment}
\end{equation}
The Airy equation $\mathrm{Ai}''(s)=s\,\mathrm{Ai}(s)$ reduces the moments. First,
\begin{equation}
\int_x^\infty s\,\mathrm{Ai}(s)\,ds=\int_x^\infty\mathrm{Ai}''(s)\,ds=-\mathrm{Ai}'(x).
\end{equation}
Second,
\begin{equation}
\int_x^\infty s^2\,\mathrm{Ai}(s)\,ds=\Big[s\,\mathrm{Ai}'(s)-\mathrm{Ai}(s)\Big]_x^\infty=\mathrm{Ai}(x)-x\,\mathrm{Ai}'(x).
\end{equation}
Expanding the square in (\ref{moment}) gives
\begin{equation}
\mathrm{Ai}(x)-x\,\mathrm{Ai}'(x)+2x\,\mathrm{Ai}'(x)+x^2\mathrm{Ai}_1(x)=L(x),
\end{equation}
so $S_F=C(\hbar\Omega)^2L(x)$, which is (\ref{result}). The plus sign of the middle term is the net of $-1$ from the second moment and $+2$ from the first.

\paragraph{The field-free limit.}
Keep $\varepsilon$ fixed and write $(\hbar\Omega)^2L=\varepsilon^2L(x)/x^2$, with
\begin{equation}
\frac{L(x)}{x^2}=\frac{\mathrm{Ai}(x)}{x^2}+\frac{\mathrm{Ai}'(x)}{x}+\mathrm{Ai}_1(x).
\end{equation}
As $F\to0$ above threshold, $x\to-\infty$. There $\mathrm{Ai}$ tends to zero, $\mathrm{Ai}'$ grows no faster than $|x|^{1/4}$, and $\mathrm{Ai}_1\to1$. The square law returns. Below threshold $x\to+\infty$, all three terms vanish, and so does the absorption.

\paragraph{At the threshold itself.}
Setting $x=0$ leaves $(\hbar\Omega)^2\mathrm{Ai}(0)$. A branch that is dark at its own threshold without field therefore acquires a strength that grows as $F^{4/3}$.

\paragraph{Two energy scales that are easily confused.}
The stationary states lead to the same result and show a second scale. Let the field lie along a common principal axis $z$ of the mass tensors. The equation $-(\hbar^2/2\mu_F)\varphi''+eFz\varphi=\varepsilon\varphi$ has the bounded solution
\begin{equation}
\varphi_\varepsilon(z)=\frac{1}{\sqrt{l\theta}}\,\mathrm{Ai}\!\left(\frac zl-\frac\varepsilon\theta\right),\qquad
l^3=\frac{\hbar^2}{2\mu_FeF},\quad \theta=eFl,
\end{equation}
normalised on the energy scale by $\int\mathrm{Ai}(u-a)\mathrm{Ai}(u-b)\,du=\delta(a-b)$. Cubing gives $\theta^3=e^2F^2\hbar^2/2\mu_F$, hence $\theta=2^{2/3}\hbar\Omega$.

The density at $z=0$ is $\mathrm{Ai}^2(-\varepsilon/\theta)/(l\theta)$. At zero field it is $1/(2\pi l\sqrt{\theta\varepsilon})$, since $l^2\theta=\hbar^2/2\mu_F$. The other five directions of motion, two relative and three of the centre of mass, are free, with a joint density $\kappa\varepsilon^{3/2}$. The zero-field convolution contains $\int_0^1u^{3/2}(1-u)^{-1/2}du=3\pi/8$, and matching it to $C\varepsilon^2$ fixes $\kappa=16\,C\,l\sqrt\theta/3$. With the field on,
\begin{equation}
S_F(\varepsilon)=\frac{16}{3}\,C\,\theta^2\int_0^\infty y^{3/2}\,\mathrm{Ai}^2\!\left(y-\frac{\varepsilon}{\theta}\right)dy .
\label{stationary}
\end{equation}
This counts the same states as (\ref{moment}), so the two expressions are equal. The scale $\theta$ belongs to the argument of a squared Airy function, and $\hbar\Omega$ to that of a single one. The integrand of (\ref{stationary}) is nowhere negative, so $L(x)>0$ at every $x$, although the kernel in (\ref{conv}) changes sign.

\paragraph{Illustration: a silicon p-n junction.}
Take a uniform field of 100 kV/cm in the depleted layer at 300 K, directed along a cube axis. The gap is 1.12 eV (300 K; compiled by Wing, 2021). The remaining parameters define a model and are assumed: a TO phonon of 60 meV joining the band extrema; six equivalent valleys on the cube axes with longitudinal and transverse masses of 0.9 and 0.2 free-electron masses; one isotropic hole mass of 0.5 free-electron masses; and the same $|g|^2$ for all valleys and for both signs of the phonon process. With phonons in thermal equilibrium, $n_{\rm ph}=1/(e^{\hbar\omega_{\rm ph}/k_BT}-1)$ is 0.109.

The thresholds lie at 1.06 eV for phonon absorption and 1.18 eV for phonon emission. Choose the photon energy equal to the upper one. Then $x=0$ on the emission branch, and on the absorption branch $x$ is minus twice the phonon energy divided by $\hbar\Omega$:

\begin{center}
\begin{tabular}{lccc}
Valley axis & $\mu_F/m_0$ & $\hbar\Omega$ (meV) & $x$, absorption branch\\
\hline
along the field (2 valleys) & 0.321 & 14.4 & −8.35\\
across the field (4 valleys) & 0.143 & 18.8 & −6.38
\end{tabular}
\end{center}

Here $m_0$ is the free-electron mass. The absorption at this photon energy is proportional to the valley average
\begin{equation}
Y_F=\frac16\sum_{v}\left[(n_{\rm ph}+1)(\hbar\Omega_v)^2\,\mathrm{Ai}(0)+n_{\rm ph}(\hbar\Omega_v)^2L(x_v)\right],
\end{equation}
and without the field to $Y_0=n_{\rm ph}(2\hbar\omega_{\rm ph})^2$.

The emission branch, dark without the field, supplies 120 meV$^2$. The absorption branch supplies 1570 meV$^2$, against $Y_0$ of 1570 meV$^2$. Its change is less than a tenth of the new emission term, so the increase comes mainly from the opening of the emission branch. For this model
\begin{equation}
\frac{\alpha(F)}{\alpha(0)}=\frac{Y_F}{Y_0},
\end{equation}
which equals 1.077 at a photon energy of 1.18 eV.